How a Cu₂O scale on copper responds when one condition changes

The question

A thick copper conductor is annealed at 1250 K in oxygen at 100 Pa and grows a compact, flat scale of Cu₂O. One condition is then changed while the others are kept. Does the scale grow faster or slower, and by what factor?

1. The oxygen pressure is raised tenfold.
2. The copper is alloyed, so that its activity at the metal/scale interface falls from 1 to 0.5.
3. The scale is doped with donors.
4. The temperature is raised to 1300 K.
5. The scale conducts by electrons and copper interstitials instead of holes and copper vacancies.

All transport and stability values below are assumed parameters of a model scale. The pressure above which CuO becomes stable is assumed to be 5000 Pa at 1250 K. Both gas pressures used at this temperature, 100 Pa and 1000 Pa, lie below it, so Cu₂O is the single oxide considered.

The result needed for the answers

Let y run from the metal to the gas, and let X be the scale thickness. The premises are local equilibrium at both interfaces, a small deviation from stoichiometry, transport through the lattice, immobile oxygen and no net electric current.

Copper ions and electrons move outward with equal fluxes j. Each flux is a transport coefficient times the negative gradient of an electrochemical potential. The coefficient for the ions is L_i = c D/(k_B T), where c is the number of copper ions per volume of oxide and D their diffusion coefficient. The coefficient for the electronic carriers is L_e. The two electrochemical potentials add up to the chemical potential μ of neutral copper, hence

dμ/dy = −j (1/L_i + 1/L_e), or j = −t_eon L_i dμ/dy, with t_eon = L_e/(L_i + L_e).

From here on t_eon, the electronic transference number, is set to 1.

Equilibrium with Cu₂O fixes the product a² p^(1/2), where a is the copper activity and p the oxygen pressure that corresponds to the local composition. Therefore dμ = −(1/4) k_B T d ln p, and

j = (c D/4) d ln p/dy.

The flux is uniform across the scale. Integration from the dissociation pressure p_d at the metal to the gas pressure p_g gives j X = (c/4) ∫ D d ln p. Each arriving copper ion adds an oxide volume 1/c, so

dX/dt = k/X, X² = 2kt, k = (1/4) ∫ D d ln p,

for a surface that is bare at t = 0. This is Wagner's parabolic rate constant. The convention matters: a constant defined by X² = k′t is twice as large.

For a metal of valence z_M and mobile oxygen, the relative fluxes of metal outward and oxygen inward add, and the same steps give k = (1/2) ∫ [(z_M/2) D_M + D_O] d ln p. Copper in Cu₂O has z_M = 1.

Tracer data need one conversion. The D used here is D*/f, where D* is the tracer diffusion coefficient and f the correlation factor. Inserting D* directly would make k too small by the factor f.

How D depends on oxygen pressure

In the model, copper moves by singly charged vacancies, which form by

(1/4) O₂ + Cu(lattice) → (1/2) Cu₂O + vacancy⁻ + hole⁺.

For dilute defects the product of vacancy and hole concentrations is proportional to p^(1/4). Without dopants the two are equal, so each varies as p^(1/8). D is proportional to the vacancy concentration, hence D = D° (p/p°)^(1/8) with p° = 1 bar = 10⁵ Pa. The integral becomes

k = 2 D° [(p_g/p°)^(1/8) − (p_d/p°)^(1/8)].

For a general exponent 1/n and valence z_M the prefactor is n z_M/4.

One number governs most of the responses:

r = (p_d/p_g)^(1/8).

It is the ratio of the vacancy concentration at the metal to that at the gas.

The starting point

The assumed parameters are p_d = 0.03 Pa, D* = 10⁻⁸ cm²/s at p°, and f = 0.78. They give D° = 1.28 × 10⁻⁸ cm²/s, r = 0.363 and k = 6.89 × 10⁻⁹ cm²/s. After 60 s the scale is 9.09 µm thick.

Although p_d is smaller than p_g by a factor of 3330, r is not small, because the eighth root compresses the ratio. The metal side therefore has a visible share in the answers.

Change 1: tenfold oxygen pressure

Reasoning. More oxygen creates more vacancies at the gas side, so k rises. The vacancy concentration there rises by 10^(1/8) = 1.33. The growth rate depends on the difference between the two sides, and the metal side stays fixed. The factor for k must therefore exceed 1.33.

Calculation. Replacing p_g by 1000 Pa multiplies k by 1.52. For small changes,

d ln k/d ln p_g = (1/8)/(1 − r) = 0.196,

which is larger than 1/8. Reading this slope directly as 1/n would thus give too small an n.

Change 2: lower copper activity

Reasoning. With less active copper, the oxide needs a higher oxygen pressure to coexist with the metal. This raises the vacancy concentration at the metal side and reduces the difference that drives growth. The scale grows more slowly.

Calculation. Because a² p^(1/2) is fixed, p_d varies as a⁻⁴, and its eighth root as a^(−1/2). Thus

k(a)/k(1) = (1 − r/√a)/(1 − r).

For a = 0.5 the factor is 0.764. The premises are that the interface activity stays at this value and that the alloying element neither oxidises nor enters the scale.

The formula also tells when growth stops: at a = r² = 0.132 the dissociation pressure has reached the gas pressure.

Change 3: donors in the scale

Reasoning. Positively charged donors are balanced partly by additional negative vacancies and partly by a loss of holes. Copper then moves more easily everywhere in the scale, so k rises. The relative gain is greatest next to the metal, where the undoped scale has the fewest vacancies.

Calculation. Let the donors be singly charged, immobile, uniformly distributed and dilute, and let t_eon remain near 1. Let δ be their concentration divided by the undoped vacancy concentration at the gas side, and let u = (p/p_g)^(1/8). In the same units the undoped vacancy concentration is u. With donors it is v, and charge balance with the fixed vacancy–hole product gives

v² − δv − u² = 0, v = [δ + √(δ² + 4u²)]/2.

Since d ln p = 8 du/u, the ratio of the rate constants is the mean of v/u over the interval from r to 1. With S(u) = √(δ² + 4u²) the integral is

k(δ)/k(0) = [S(1) − S(r) + δ asinh(δ/(2r)) − δ asinh(δ/2) − δ ln r] / [2(1 − r)].

For δ = 1 the vacancy concentration grows by a factor of 1.62 at the gas side and 3.08 at the metal side. The factor for k lies between them, at 2.09.

Change 4: higher temperature

Reasoning. Two effects compete. Copper diffuses faster at a given oxygen pressure, which raises k. The oxide also dissociates more readily, so p_d rises and the difference between the two sides shrinks, which lowers k. The sign follows from the sizes.

Calculation. Let D at fixed oxygen pressure have an assumed activation energy E = 100 kJ/mol. Let the reaction 2 Cu₂O → 4 Cu + O₂ have an assumed enthalpy H = 330 kJ per mole of O₂. Both are taken as constant over the interval, and CuO is assumed to remain unstable in the gas at the new temperature. The van 't Hoff equation multiplies p_d by 3.39. The diffusion coefficient at fixed pressure grows by a factor of 1.45, while the bracket in the formula for k changes by a factor of 0.906. Together they multiply k by 1.31: diffusion wins.

The apparent activation energy, −d ln k/d(1/RT) with R the gas constant, is

E_app = E − (H/8) r/(1 − r) = 76.5 kJ/mol

at 1250 K. It is lower than E because the metal-side boundary moves with temperature.

Change 5: an n-type scale

Reasoning. Let copper now move by singly charged interstitials balanced by electrons. These defects form when oxygen leaves the oxide, so their concentration varies as p^(−1/8) and is greatest at the metal side. Raising the gas pressure extends the integral into the region where D is smallest. The rate constant still rises, but less than in the p-type scale.

Calculation. With D = D_n° (p/p°)^(−1/8),

k = 2 D_n° [(p_d/p°)^(−1/8) − (p_g/p°)^(−1/8)].

A tenfold gas pressure multiplies this k by 1.14, compared with 1.52 for the p-type scale. The value of D_n° cancels. The sensitivity is now

d ln k/d ln p_g = (1/8) r/(1 − r) = 0.0712.

The n-type rate constant becomes nearly independent of gas pressure when r is small, which is a stricter demand than a small p_d/p_g. For a more stable model oxide with an assumed p_d of 3 × 10⁻¹⁷ Pa, r is 0.00484, and the same tenfold increase raises k by 0.12 percent.

The answers side by side

At equal time X varies as √k, so each thickness factor is the square root of the rate factor.

Change | factor for k | factor for X
Tenfold oxygen pressure, p-type | 1.52 | 1.23
Copper activity 0.5, p-type | 0.764 | 0.874
Donors with δ = 1, p-type | 2.09 | 1.44
Temperature 1300 K, p-type | 1.31 | 1.15
Tenfold oxygen pressure, n-type | 1.14 | 1.07

In the last line the reference is the n-type scale at the original pressure.

For any further change, ask two questions in this order. Does it alter D at a given oxygen pressure? Does it move one of the two pressure limits? A moved limit counts with the weight of D at that limit: the gas side weighs more in the p-type scale, the metal side in the n-type scale.